# How XY and CPMG Pulse Trains Accumulate Amplitude and Detuning Errors: a program that tests the result

```python
"""Pulse-fault accumulation in CPMG, XY4 and XY8 trains on a spin 1/2.

Result under test: with a = pi*eps, d = Delta/Omega, g = Omega*tau, the net
rotation vector E of one cycle, U = +-exp(-i E.S), is to second order
    CPMG (X X)     : (2a + d^2 (pi + 2g), 0, 2 a d)
    XY4  (X Y X Y) : (0, 0, a^2 - 4 d^2)
    XY8            : 0 (the remainder starts at third order).
eps: fractional amplitude fault; Delta: detuning; Omega: nominal Rabi energy;
tau: gap between pulses. hbar = 1; inside the functions, energies are in
units of Omega and times in units of 1/Omega.
"""
import numpy as np
from scipy.linalg import expm
from scipy.constants import physical_constants

SIGMA = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)
ONE = np.eye(2, dtype=complex)
SEQUENCES = {"CPMG": "XX", "XY4": "XYXY", "XY8": "XYXYYXYX"}
AXIS = {"X": 0, "Y": 1}


def block(letter, eps, d, g):
    """Exact propagator of half gap, faulty pulse, half gap."""
    free = expm(-0.5j * g * d * SIGMA[2] / 2)
    hamiltonian = (d * SIGMA[2] + (1 + eps) * SIGMA[AXIS[letter]]) / 2
    return free @ expm(-1j * np.pi * hamiltonian) @ free


def cycle(letters, eps, d, g):
    blocks = {p: block(p, eps, d, g) for p in set(letters)}
    total = ONE
    for p in letters:
        total = blocks[p] @ total
    return total


def rotation_vector(u):
    """Vector E with u = +-exp(-i E.S), smallest angle."""
    q0 = np.trace(u).real / 2
    q = np.array([-np.trace(s @ u).imag / 2 for s in SIGMA])
    if q0 < 0:
        q0, q = -q0, -q
    length = np.linalg.norm(q)
    if length < 1e-15:
        return 2 * q
    return 2 * np.arctan2(length, q0) * q / length


def signal(u, axis):
    """Remaining polarization along an axis after starting along it."""
    s = SIGMA[axis]
    return np.trace(s @ u @ s @ u.conj().T).real / 2


def train_signal(letters, pulses, eps, d, g, axis):
    u = cycle(letters, eps, d, g)
    return signal(np.linalg.matrix_power(u, pulses // len(letters)), axis)


def toggling_terms(letters, eps, d, g, steps=2000):
    """First and second expansion terms, integrated from their definition."""
    fields, weights = [], []
    frame = ONE

    def add(operator, propagators, width):
        toggled = propagators.conj().transpose(0, 2, 1) @ operator @ propagators
        h = np.einsum("iab,nba->ni", SIGMA, toggled).real
        fields.append(h)
        weights.append(np.full(len(h), width))

    for p in letters:
        pulse_sigma = SIGMA[AXIS[p]]
        add(d * SIGMA[2] / 2, frame[None], g / 2)
        width = np.pi / steps
        t = (np.arange(steps) + 0.5)[:, None, None] * width
        ideal = np.cos(t / 2) * ONE - 1j * np.sin(t / 2) * pulse_sigma
        add((d * SIGMA[2] + eps * pulse_sigma) / 2, ideal @ frame, width)
        frame = -1j * pulse_sigma @ frame
        add(d * SIGMA[2] / 2, frame[None], g / 2)
    increments = np.vstack(fields) * np.concatenate(weights)[:, None]
    earlier = np.cumsum(increments, axis=0) - increments
    return increments.sum(axis=0), 0.5 * np.cross(increments, earlier).sum(axis=0)


def derived_terms(name, eps, d, g):
    a = np.pi * eps
    if name == "CPMG":
        return (np.array([2 * a, 0, 0]),
                np.array([d**2 * (np.pi + 2 * g), 0, 2 * a * d]))
    if name == "XY4":
        return np.zeros(3), np.array([0, 0, a**2 - 4 * d**2])
    return np.zeros(3), np.zeros(3)


def block_parameters(eps, d, g):
    """Derived scalar part c and z part s_z of one X block."""
    size = np.hypot(1 + eps, d)
    half, gap, nz = np.pi * size / 2, d * g / 2, d / size
    c = np.cos(gap) * np.cos(half) - nz * np.sin(gap) * np.sin(half)
    sz = nz * np.cos(gap) * np.sin(half) + np.sin(gap) * np.cos(half)
    return c, sz


# Expansion terms: time-ordered quadrature against the derived formulas.
for name, letters in SEQUENCES.items():
    for faults in [(0.03, 0.0, 7.0), (0.0, 0.02, 7.0), (0.03, -0.02, 4.0)]:
        for found, derived in zip(toggling_terms(letters, *faults),
                                  derived_terms(name, *faults)):
            assert np.allclose(found, derived, rtol=0, atol=2e-8), name

# What the second-order result leaves out must shrink as the cube of the faults.
for name in ("CPMG", "XY4", "XY8"):
    rest = []
    for scale in (1.0, 0.5):
        faults = (0.002 * scale, 0.001 * scale, 16.0)
        exact = rotation_vector(cycle(SEQUENCES[name], *faults))
        rest.append(np.linalg.norm(exact - sum(derived_terms(name, *faults))))
    assert 7 < rest[0] / rest[1] < 9, (name, rest)

# Closed forms for large faults.
large = (0.10, 0.15, 3.0)
c, sz = block_parameters(*large)
b = block("X", *large)
assert abs(np.trace(b) / 2 - c) < 1e-12
assert abs(-np.trace(SIGMA[2] @ b).imag / 2 - sz) < 1e-12
xy4_angle = np.linalg.norm(rotation_vector(cycle("XYXY", *large)))
assert abs(xy4_angle - 4 * np.arcsin(abs(c**2 - sz**2))) < 1e-10

# Small faults but a long gap, Delta*tau = 1.3.
eps_s, d_s, phase = 6e-4, 5e-4, 1.3
a_s = np.pi * eps_s
long_cpmg = 2 * a_s * np.cos(phase / 2) + 4 * d_s * np.sin(phase / 2)
long_xy4 = ((a_s**2 - 4 * d_s**2) * np.cos(phase)
            + 4 * a_s * d_s * np.sin(phase))
found = rotation_vector(cycle("XX", eps_s, d_s, phase / d_s))[0]
assert abs(found / long_cpmg - 1) < 5e-3
found = rotation_vector(cycle("XYXY", eps_s, d_s, phase / d_s))[2]
assert abs(found / long_xy4 - 1) < 5e-3

# Worked example: round model parameters.
omega, eps, delta, tau = 4e-8, 0.02, 4e-10, 4e8   # eV, 1, eV, hbar/eV
d, g = delta / omega, omega * tau
pulse_time = np.pi / omega
hbar_ev_s = physical_constants["reduced Planck constant in eV s"][0]
h_ev_s = 2 * np.pi * hbar_ev_s
c, sz = block_parameters(eps, d, g)

# XY8 remainder, for both faults and for the amplitude fault alone.
xy8_exact = rotation_vector(cycle(SEQUENCES["XY8"], eps, d, g))
xy8_derived = -8 * c * (c**2 - sz**2) * np.array([1, 1, 2 * sz])
assert (np.linalg.norm(xy8_exact - xy8_derived)
        < 0.02 * np.linalg.norm(xy8_exact))
a_small = np.pi * 0.005
amplitude_only = rotation_vector(cycle(SEQUENCES["XY8"], 0.005, 0.0, g))
assert np.allclose(amplitude_only, a_small**3 * np.array([1, 1, 0]),
                   rtol=0, atol=0.02 * a_small**3)

# Locking: x is bounded for every train length, y swings fully.
tilt = sz / np.sqrt(1 - c**2)
bound = 1 - 2 * tilt**2
u_cycle, u = cycle("XX", eps, d, g), ONE
x_values, y_values = [], []
for _ in range(2000):
    u = u_cycle @ u
    x_values.append(signal(u, 0))
    y_values.append(signal(u, 1))
x_min, y_min = min(x_values), min(y_values)
assert x_min > bound - 1e-10 and x_min < bound + 0.02 * tilt**2
assert y_min < -0.99
# Moving all pulses to the y axis must exchange the protected component.
assert train_signal("YY", 40, eps, d, g, 1) > 0.999
assert train_signal("YY", 40, eps, d, g, 0) < 0

# Gaussian spread of the amplitude fault, no detuning.
spread = 0.01
grid = np.linspace(-8, 8, 401)
gauss = np.exp(-grid**2 / 2)
gauss /= gauss.sum()
ensemble = {}
for name in ("CPMG", "XY4"):
    letters = SEQUENCES[name]
    cycles = [cycle(letters, spread * z, 0.0, g) for z in grid]
    for n in (40, 400):
        powers = [np.linalg.matrix_power(v, n // len(letters)) for v in cycles]
        for axis in (0, 1):
            ensemble[name, n, axis] = float(
                gauss @ np.array([signal(v, axis) for v in powers]))
for n in (40, 400):
    assert abs(ensemble["CPMG", n, 0] - 1) < 1e-9
    assert abs(ensemble["CPMG", n, 1]
               - np.exp(-(n * np.pi * spread)**2 / 2)) < 1e-9
    xy4_law = ((1 - 0.5j * n * np.pi**2 * spread**2) ** -0.5).real
    for axis in (0, 1):
        assert abs(ensemble["XY4", n, axis] - xy4_law) < 2e-4


def show(vector):
    return " ".join(f"{round(float(v), 7) + 0.0:.7f}" for v in vector)


print(f"Rabi energy Omega = {omega:.3e} eV")
print(f"amplitude fault eps = {eps:.3f}")
print(f"detuning Delta = {delta:.3e} eV")
print(f"gap tau = {tau:.3e} hbar/eV = {tau * hbar_ev_s * 1e6:.4f} us")
print(f"pulse length = {pulse_time:.4e} hbar/eV")
print(f"a = {np.pi * eps:.6f} rad, d = {d:.4f}, g = {g:.3f}")
print(f"Delta*tau = {delta * tau:.4f} rad")
print(f"block: c = {c:.6f}, s_z = {sz:.6f}")
for name, letters in SEQUENCES.items():
    first, second = toggling_terms(letters, eps, d, g)
    exact = rotation_vector(cycle(letters, eps, d, g))
    duration = len(letters) * (pulse_time + tau)
    energy = np.linalg.norm(exact) / duration
    print(f"{name} first order E (x y z) = {show(first)} rad")
    print(f"{name} second order E (x y z) = {show(second)} rad")
    print(f"{name} exact E (x y z) = {show(exact)} rad")
    print(f"{name} mean error energy = {energy:.4e} eV"
          f" = {energy / h_ev_s / 1e3:.4f} kHz")
print(f"XY8 third-order formula E (x y z) = {show(xy8_derived)} rad")
cases = {"amplitude only": (eps, 0.0), "detuning only": (0.0, d),
         "both faults": (eps, d)}
for label, (e, dd) in cases.items():
    for n in (40, 400):
        for name, letters in SEQUENCES.items():
            sx, sy = (train_signal(letters, n, e, dd, g, k) for k in (0, 1))
            print(f"{label}, {n} pulses, {name}: x = {sx:.5f}, y = {sy:.5f}")
print(f"CPMG axis tilt n = {tilt:.6f}, x bound = {bound:.6f}")
print(f"CPMG minimum to 4000 pulses: x = {x_min:.6f}, y = {y_min:.6f}")
print(f"amplitude spread sigma = {spread:.3f}")
for n in (40, 400):
    for name in ("CPMG", "XY4"):
        print(f"spread average, {n} pulses, {name}: "
              f"x = {ensemble[name, n, 0]:.5f}, y = {ensemble[name, n, 1]:.5f}")
print("all tests passed")
```

It prints:

```
Rabi energy Omega = 4.000e-08 eV
amplitude fault eps = 0.020
detuning Delta = 4.000e-10 eV
gap tau = 4.000e+08 hbar/eV = 0.2633 us
pulse length = 7.8540e+07 hbar/eV
a = 0.062832 rad, d = 0.0100, g = 16.000
Delta*tau = 0.1600 rad
block: c = -0.032170, s_z = 0.007251
CPMG first order E (x y z) = 0.1256637 0.0000000 0.0000000 rad
CPMG second order E (x y z) = 0.0035142 0.0000000 0.0012566 rad
CPMG exact E (x y z) = 0.1286991 0.0000000 0.0009337 rad
CPMG mean error energy = 1.3447e-10 eV = 32.5157 kHz
XY4 first order E (x y z) = 0.0000000 0.0000000 0.0000000 rad
XY4 second order E (x y z) = 0.0000000 0.0000000 0.0035478 rad
XY4 exact E (x y z) = 0.0000979 0.0000979 0.0039269 rad
XY4 mean error energy = 2.0528e-12 eV = 0.4964 kHz
XY8 first order E (x y z) = 0.0000000 0.0000000 0.0000000 rad
XY8 second order E (x y z) = 0.0000000 0.0000000 0.0000000 rad
XY8 exact E (x y z) = 0.0002532 0.0002522 0.0000037 rad
XY8 mean error energy = 9.3346e-14 eV = 0.0226 kHz
XY8 third-order formula E (x y z) = 0.0002528 0.0002528 0.0000037 rad
amplitude only, 40 pulses, CPMG: x = 1.00000, y = -0.80902
amplitude only, 40 pulses, XY4: x = 0.99922, y = 0.99922
amplitude only, 40 pulses, XY8: x = 1.00000, y = 1.00000
amplitude only, 400 pulses, CPMG: x = 1.00000, y = 1.00000
amplitude only, 400 pulses, XY4: x = 0.92321, y = 0.92321
amplitude only, 400 pulses, XY8: x = 0.99992, y = 0.99992
detuning only, 40 pulses, CPMG: x = 1.00000, y = 0.99754
detuning only, 40 pulses, XY4: x = 0.99999, y = 0.99999
detuning only, 40 pulses, XY8: x = 1.00000, y = 1.00000
detuning only, 400 pulses, CPMG: x = 0.99998, y = 0.76361
detuning only, 400 pulses, XY4: x = 0.99922, y = 0.99922
detuning only, 400 pulses, XY8: x = 1.00000, y = 1.00000
both faults, 40 pulses, CPMG: x = 0.99990, y = -0.84322
both faults, 40 pulses, XY4: x = 0.99923, y = 0.99923
both faults, 40 pulses, XY8: x = 1.00000, y = 1.00000
both faults, 400 pulses, CPMG: x = 0.99999, y = 0.82093
both faults, 400 pulses, XY4: x = 0.92384, y = 0.92384
both faults, 400 pulses, XY8: x = 0.99992, y = 0.99992
CPMG axis tilt n = 0.007255, x bound = 0.999895
CPMG minimum to 4000 pulses: x = 0.999895, y = -1.000000
amplitude spread sigma = 0.010
spread average, 40 pulses, CPMG: x = 1.00000, y = 0.45404
spread average, 40 pulses, XY4: x = 0.99985, y = 0.99985
spread average, 400 pulses, CPMG: x = 1.00000, y = 0.00000
spread average, 400 pulses, XY4: x = 0.98582, y = 0.98582
all tests passed
```
